\section*{Hexagonal warping and pseudospin of the Bi$_2$Te$_3$ surface Dirac cone, part 1}

(Sections cited here and not found follow in the second part.)

\section{A Dirac cone on a threefold surface}

The (111) surface of Bi$_2$Te$_3$ carries one pair of surface bands that touch at the centre $\bar\Gamma$ of the surface Brillouin zone and disperse linearly away from it. Close to the touching point the lines of constant energy are circles. Higher up, photoemission shows them as hexagons and then as six-pointed stars. The surface itself has only a threefold axis. A Hamiltonian linear in the wave vector cannot describe this, since the only linear term the surface allows turns out to be isotropic. The questions are which term first carries the symmetry of the lattice, why a threefold surface gives a sixfold contour, and what that term does to the spin.

The answer is the cubic term known as Fu's hexagonal warping. It holds under conditions that must be kept in view: a linear cone with this as its only anisotropic cubic term needs a particular kind of doublet at $\bar\Gamma$, the Pauli matrices in it describe a pseudospin and not the electron spin, and a fifth-order term deforms the contour at the same order in $k$.

No electric charge enters. The constant $\hbar$ is kept, energies are in eV and lengths in \AA.

\section{Symmetry operations on the doublet}

Let $z$ be the surface normal. The point group $C_{3v}$ is generated by the rotation $C_3$ through $\varphi=2\pi/3$ about $z$ and a mirror plane containing $z$. Choose $x$ normal to that plane, so that the mirror is $x\to-x$. In a stack of triangular layers, each layer is shifted against the one below along a direction perpendicular to an in-plane lattice vector, and the mirror plane must contain that shift. Hence $x$ is parallel to a lattice vector. The shortest reciprocal vectors, which point along $\bar\Gamma\bar M$, are perpendicular to lattice vectors, and the zone corners lie $30^\circ$ away from them. So $x$ is a $\bar\Gamma\bar K$ direction and $y$ a $\bar\Gamma\bar M$ direction. The notation is
\begin{equation}
k_\pm=k_x\pm ik_y=k\,e^{\pm i\theta},\qquad \sigma_\pm=\sigma_x\pm i\sigma_y .
\end{equation}

Three assumptions are made. The two states at $\bar\Gamma$ form a Kramers doublet separated from all other states. The $2\times2$ matrix $H(\mathbf k)$ has a power series in $k_x,k_y$. The basis at $\mathbf k$ is tied to the doublet at $\bar\Gamma$ in such a way that a symmetry $g$ acts by a matrix $U_g$ independent of $\mathbf k$, as it does for the functions $e^{i\mathbf k\cdot\mathbf r}u_{\bar\Gamma,\pm}$. Since $g$ carries a state at $\mathbf k$ to a state at $g\mathbf k$ and commutes with the crystal Hamiltonian,
\begin{equation}
U_gH(\mathbf k)U_g^\dagger=H(g\mathbf k).
\label{eq:cov}
\end{equation}

For an electron a rotation through $2\pi$ equals $-1$, so $C_3^3=-1$ and the eigenvalues of $C_3$ are $e^{-i\pi/3}$, $e^{+i\pi/3}$ or $-1$. Time reversal $\Theta$ is antiunitary and commutes with $C_3$, so the Kramers partner of a state has the complex conjugate eigenvalue. Two kinds of doublet exist: $(e^{-i\pi/3},e^{i\pi/3})$, which is $j_z=\pm\tfrac12$ modulo 3, and $(-1,-1)$, which is $j_z=\pm\tfrac32$. Take the first kind, with basis $|+\rangle,|-\rangle$. Then $U_{C_3}=e^{-i\varphi\sigma_z/2}$.

The mirror is inversion times a rotation through $\pi$ about $x$. It reverses $J_z$, so it exchanges $|+\rangle$ and $|-\rangle$, and its square is $-1$. A unitary off-diagonal matrix with square $-1$ has entries $b$ and $-b^*$ with $|b|=1$. The relative phase of $|+\rangle$ and $|-\rangle$ is free and is chosen to make $b=-i$, so $U_M=-i\sigma_x$. Time reversal also exchanges the two states: $\Theta=uK$, with $K$ complex conjugation and $u$ off-diagonal with entries $p,q$ of unit modulus. The condition $\Theta^2=uu^*=-1$ gives $pq^*=-1$, so $q=-p$ and $u=p\,i\sigma_y$. The phase $p$ drops out of $uH^*u^\dagger$, and because $\Theta$ reverses $\mathbf k$,
\begin{equation}
\sigma_yH(\mathbf k)^*\sigma_y=H(-\mathbf k).
\label{eq:trev}
\end{equation}
The action on the Pauli matrices follows by multiplication. The rotation gives $\sigma_x\to\cos\varphi\,\sigma_x+\sin\varphi\,\sigma_y$ and $\sigma_y\to-\sin\varphi\,\sigma_x+\cos\varphi\,\sigma_y$, hence $\sigma_\pm\to e^{\mp i\varphi}\sigma_\pm$ and $\sigma_z\to\sigma_z$. The mirror keeps $\sigma_x$ and reverses $\sigma_y,\sigma_z$, hence $\sigma_+\leftrightarrow\sigma_-$. Time reversal gives $\sigma_y\sigma_i^*\sigma_y=-\sigma_i$ for all three. On the wave vector, the rotation sends $k_\pm\to e^{\pm i\varphi}k_\pm$ and the mirror sends $k_\pm\to-k_\mp$.

The matrices $\sigma_i$ therefore transform as a spin does. That is all that has been shown about them; their relation to the electron spin is a separate matter, taken up in Section~\ref{sec:spin}.

\section{The allowed terms}

Every Hermitian $2\times2$ matrix can be written with four real functions,
\begin{equation}
H=d_0+\mathbf d\cdot\boldsymbol\sigma=d_0+d_z\sigma_z+\tfrac12(d_-\sigma_++d_+\sigma_-),\qquad d_\pm=d_x\pm id_y,
\end{equation}
and each function is expanded in monomials $k_+^ak_-^b$ of order $a+b$. Comparing coefficients of $1,\sigma_z,\sigma_+$ in (\ref{eq:cov}) and (\ref{eq:trev}) gives three sets of rules.

Time reversal requires $d_0(-\mathbf k)=d_0(\mathbf k)$ and $\mathbf d(-\mathbf k)=-\mathbf d(\mathbf k)$. Thus $d_0$ has even orders only and $\mathbf d$ odd orders only.

The rotation multiplies a monomial by $e^{i(a-b)\varphi}$. It requires $d_0$ and $d_z$ to be unchanged and $d_-(C_3\mathbf k)=e^{-i\varphi}d_-(\mathbf k)$. Thus
\begin{equation}
a-b\equiv0 \pmod 3\ \ \text{in } d_0,d_z,\qquad a-b+1\equiv0\pmod 3\ \ \text{in } d_- .
\end{equation}

The mirror requires $d_0(M\mathbf k)=d_0(\mathbf k)$, $d_z(M\mathbf k)=-d_z(\mathbf k)$ and $d_-(M\mathbf k)=d_+(\mathbf k)=d_-(\mathbf k)^*$. A term $C\,k_+^ak_-^b$ of $d_-$ becomes $(-1)^{a+b}C\,k_-^ak_+^b$ at $M\mathbf k$, and its complex conjugate is $C^*k_-^ak_+^b$. For odd order $C^*=-C$: the coefficients in $d_-$ are imaginary.

At order 1, $a-b=\pm1$. Nothing is allowed in $d_z$, and $d_-$ may contain only $k_-$. With $C=-i\hbar v$ and $v$ real,
\begin{equation}
\tfrac{i}{2}\hbar v\,(k_+\sigma_--k_-\sigma_+)=\hbar v\,(k_x\sigma_y-k_y\sigma_x),
\label{eq:rashba}
\end{equation}
because $k_+\sigma_--k_-\sigma_+=2i(k_y\sigma_x-k_x\sigma_y)$. At order 2, $a-b=0,\pm2$, and only $k_+k_-=k^2$ survives in $d_0$. At order 3, $a-b=\pm1,\pm3$. In $d_-$ the quantity $a-b+1$ takes the values $4,2,0,-2$, so only $k^2k_-$ survives, which is (\ref{eq:rashba}) times $k^2$. In $d_z$ the real combination $Ck_+^3+C^*k_-^3$ passes the rotation. At $M\mathbf k$ it equals $-(Ck_-^3+C^*k_+^3)$, and this must be $-(Ck_+^3+C^*k_-^3)$, so $C$ is real. With $C=\lambda/2$, the Hamiltonian through third order is
\begin{equation}
H=E_0+\frac{\hbar^2k^2}{2m^*}+\hbar v(1+\alpha k^2)(k_x\sigma_y-k_y\sigma_x)+\frac\lambda2\,(k_+^3+k_-^3)\,\sigma_z .
\label{eq:fu}
\end{equation}
The last term equals $\lambda k^3\cos3\theta\,\sigma_z$. It is the first term that is not invariant under continuous rotation. Symmetry fixes its form and says nothing of the size of $\lambda$.

The same rules continue. Order 4 has only $k^4$. Order 5 has $k^4k_-$ and $k_+^5$ in $d_-$ (for the latter $a-b+1=6$) and $k^2\,\mathrm{Re}\,k_+^3$ in $d_z$. Order 6 has $k^6$ and $Ck_+^6+C^*k_-^6$, where the mirror exchanges $k_+^6$ and $k_-^6$ and makes $C$ real. The numbers of independent real parameters at orders 0 to 6 are $1,1,1,2,1,3,2$.

Each assumption can be traced in the result. Without the mirror the coefficients become complex, which admits $\mathbf k\cdot\boldsymbol\sigma$, $k^2\,\mathbf k\cdot\boldsymbol\sigma$ and $\mathrm{Im}\,k_+^3\,\sigma_z$; there are then two terms at order 1 and four at order 3. Without time reversal, $k_+^2$ may appear in $d_-$ and $\mathrm{Im}\,k_+^3$, which is even under the mirror, in $d_0$, so anisotropy begins at order 2. On a surface with a twofold axis, such as $C_{6v}$, the rotation $C_2$ gives $d_z(-\mathbf k)=d_z(\mathbf k)$ while time reversal gives $d_z(-\mathbf k)=-d_z(\mathbf k)$, so $d_z$ vanishes at every order. For the $j_z=\pm\tfrac32$ doublet $U_{C_3}=-1$, and all three components of $\mathbf d$ need $a-b\equiv0$. No linear term exists, and the mirror leaves three cubic ones, $\mathrm{Im}\,k_+^3\,\sigma_x$, $\mathrm{Re}\,k_+^3\,\sigma_y$ and $\mathrm{Re}\,k_+^3\,\sigma_z$. A linear cone at $\bar\Gamma$ thus identifies the doublet as $j_z=\pm\tfrac12$.

The signs of $v$ and $\lambda$ depend on conventions. Changing the sign of $|-\rangle$ reverses $\sigma_x,\sigma_y$, and with them $v$, and turns $U_M$ into $+i\sigma_x$, which acts in the same way in (\ref{eq:cov}). Turning the axes by $60^\circ$ about $z$ reverses $\cos3\theta$, and with it $\lambda$. Both are taken positive in the next three sections, and $v$ also in the section on the fifth-order term.

\section{The Fermi contour}

The two-parameter model keeps $v$ and $\lambda$, sets $1/m^*=\alpha=0$, and measures energy from $E_0$. Then $\mathbf d=(-\hbar vk\sin\theta,\ \hbar vk\cos\theta,\ \lambda k^3\cos3\theta)$, and since $(\mathbf d\cdot\boldsymbol\sigma)^2=|\mathbf d|^2$,
\begin{equation}
E_\pm=\pm\sqrt{\hbar^2v^2k^2+\lambda^2k^6\cos^23\theta}.
\label{eq:disp}
\end{equation}
The energy has period $60^\circ$ in $\theta$. This is no accident of the model: time reversal gives $E(-\mathbf k)=E(\mathbf k)$, and a rotation through $180^\circ$ combined with rotations through $120^\circ$ generates rotations through $60^\circ$. The relation $E_-=-E_+$, in contrast, holds only because $d_0$ was dropped.

The two terms under the root are equal on $\bar\Gamma\bar K$ when $\lambda k^2=\hbar v$. This defines the scales and the reduced variables
\begin{equation}
a=\sqrt{\lambda/\hbar v},\quad E^*=\hbar v/a,\quad r=ka,\quad \epsilon=E/E^*,\quad c=\cos^23\theta .
\end{equation}
Dividing $E_+^2$ by $E^{*2}$, and using $\lambda/a^3=E^*$, gives the contour
\begin{equation}
F(r,\theta)\equiv r^2+c\,r^6=\epsilon^2 .
\label{eq:contour}
\end{equation}
The left side grows monotonically with $r$, so each direction has one root. It is a cubic in $u=r^2$. Put $q=\sqrt{3c}$ and $u=(2/q)\sinh x$. Then $cu^3=(8/3q)\sinh^3x$, so $u+cu^3=(2/3q)(3\sinh x+4\sinh^3x)=(2/3q)\sinh3x$, and
\begin{equation}
r^2=\frac{2}{\sqrt{3c}}\,\sinh\!\Big[\tfrac13\,\mathrm{arsinh}\big(\tfrac32\sqrt{3c}\,\epsilon^2\big)\Big].
\label{eq:root}
\end{equation}
At fixed $\epsilon$ a larger $c$ requires a smaller $r$. The contour reaches farthest along $\bar\Gamma\bar M$, where $c=0$ and $r=\epsilon$, and comes closest along $\bar\Gamma\bar K$, where $c=1$ and $r=r_0$ with $r_0^2+r_0^6=\epsilon^2$. For $\epsilon\ll1$ one iteration of (\ref{eq:contour}) gives $r^2\simeq\epsilon^2(1-c\,\epsilon^4)$, a circle with a relative ripple of order $\epsilon^4$. For $\epsilon\gg1$, $r_0\simeq\epsilon^{1/3}$ while the tips stay at $r=\epsilon$, which is a star; there the truncated series has no claim to validity.

\section{Where the hexagon turns into a star}

The change from a rounded hexagon to a star is the loss of convexity, which is read from the curvature. Let $\mathbf x(s)$ run along the contour with unit tangent $\mathbf t$. Differentiating $F(\mathbf x(s))=\epsilon^2$ twice gives $\mathbf t\cdot\mathsf H\mathbf t+\nabla F\cdot\mathbf x''=0$, where $\mathsf H$ is the Hessian of $F$. The gradient points outward, and the curvature $\kappa_r$ is counted positive when $\mathbf x''$ points inward, $\mathbf x''=-\kappa_r\nabla F/|\nabla F|$. Hence $\kappa_r=\mathbf t\cdot\mathsf H\mathbf t/|\nabla F|$.

In polar coordinates $\nabla F=F_r\hat{\mathbf r}+(F_\theta/r)\hat{\boldsymbol\theta}$. Differentiating along $\hat{\mathbf r}$ and along $\hat{\boldsymbol\theta}$, with $\partial_\theta\hat{\mathbf r}=\hat{\boldsymbol\theta}$ and $\partial_\theta\hat{\boldsymbol\theta}=-\hat{\mathbf r}$, gives $\mathsf H_{rr}=F_{rr}$, $\mathsf H_{r\theta}=F_{r\theta}/r-F_\theta/r^2$ and $\mathsf H_{\theta\theta}=F_{\theta\theta}/r^2+F_r/r$. The tangent is $(-F_\theta/r,\,F_r)/|\nabla F|$, so $\kappa_r=N/|\nabla F|^3$ with
\begin{equation}
N=\mathsf H_{\theta\theta}F_r^2-2\,\mathsf H_{r\theta}F_rF_\theta/r+\mathsf H_{rr}F_\theta^2/r^2 .
\end{equation}
Write $w=r^4$, $y=wc$, $s=\sin6\theta$. From $c=\tfrac12(1+\cos6\theta)$ follow $c_\theta=-3s$, $c_{\theta\theta}=-18(2c-1)$ and $s^2=4c(1-c)$, so that $w^2s^2=4y(w-y)$. The pieces are
\begin{align}
F_r&=2r(1+3y), & F_\theta/r&=-3r^5s,\nonumber\\
\mathsf H_{rr}&=2(1+15y), & \mathsf H_{r\theta}&=-18ws+3ws=-15ws,\nonumber\\
\mathsf H_{\theta\theta}&=-18w(2c-1)+2+6y=2(1+9w-15y). &&
\end{align}
The first term of $N$ is $8r^2(1+3y)^2(1+9w-15y)$. The second is $-180r^2w^2s^2(1+3y)$ and the third $18r^2w^2s^2(1+15y)$; their sum is $-54r^2w^2s^2(3+5y)=-216r^2y(w-y)(3+5y)$. With $N=8r^2Q$,
\begin{align}
Q&=(1+6y+9y^2)(1+9w-15y)-27y(w-y)(3+5y)\nonumber\\
&=\big(1+9w-9y+54wy-81y^2+81wy^2-135y^3\big)\nonumber\\
&\quad+\big(-81wy-135wy^2+81y^2+135y^3\big)\nonumber\\
&=1-9y+9w\,(1-3y-6y^2).
\end{align}
The gradient gives $|\nabla F|^2=4r^2[(1+3y)^2+9y(w-y)]$. Since $k=r/a$, the curvature in $k$ space is $\kappa=a\kappa_r$:
\begin{equation}
\kappa=\frac{a\,Q}{r\,[(1+3y)^2+9y(w-y)]^{3/2}} .
\end{equation}
For $w\to0$ this is $1/k$, the circle. On $\bar\Gamma\bar M$, $y=0$. On $\bar\Gamma\bar K$, $y=w$ and $Q=1-27w^2-54w^3=(1+3w)^2(1-6w)$. Therefore
\begin{equation}
\kappa_{\bar M}=a\,\frac{1+9\epsilon^4}{\epsilon},\qquad
\kappa_{\bar K}=a\,\frac{1-6r_0^4}{r_0(1+3r_0^4)} .
\label{eq:kappas}
\end{equation}
The side of the hexagon is flat at its middle when $r_0^4=\tfrac16$. Then $\epsilon^4=w(1+w)^2=\tfrac16\cdot\tfrac{49}{36}$, or
\begin{equation}
\epsilon_c=\sqrt7/6^{3/4}=0.690 .
\end{equation}
It remains to show that no other point loses convexity earlier. On the contour $\epsilon^4=w(1+y)^2\ge y(1+y)^2$, because $c\le1$ means $w\ge y$. The function $y(1+y)^2$ increases with $y$ and equals $\epsilon_c^4$ at $y=\tfrac16$, so $\epsilon<\epsilon_c$ implies $y<\tfrac16$ everywhere. For such $y$ the factor $1-3y-6y^2$ exceeds $1-\tfrac12-\tfrac16>0$, and replacing $w$ by the smaller $y$ lowers $Q$:
\begin{equation}
Q\ge1-9y+9y(1-3y-6y^2)=(1+3y)^2(1-6y)>0 .
\end{equation}
In this model the contour is convex for all $\epsilon<\epsilon_c$, and for $\epsilon>\epsilon_c$ it is concave around the six $\bar\Gamma\bar K$ directions.

\section{Pseudospin on the contour}

The projector on the upper or lower state is $\tfrac12(1\pm\hat{\mathbf d}\cdot\boldsymbol\sigma)$, and the trace with $\boldsymbol\sigma$ gives $\langle\boldsymbol\sigma\rangle_\pm=\pm\hat{\mathbf d}$. On the upper-band contour,
\begin{equation}
\langle\boldsymbol\sigma\rangle_+=\frac1\epsilon\,\big(-r\sin\theta,\ r\cos\theta,\ r^3\cos3\theta\big).
\label{eq:spin}
\end{equation}
The in-plane part has length $r/\epsilon$ and is perpendicular to $\mathbf k$, which on a warped contour is not the same as tangent to the contour. The out-of-plane part changes sign under $\theta\to\theta+60^\circ$, since $r$ is unchanged and $\cos3\theta$ is reversed. It has the threefold symmetry of the surface, vanishes on the mirror lines $\bar\Gamma\bar M$, and averages to zero around the contour. By (\ref{eq:contour}), $|\langle\sigma_z\rangle|=\sqrt{\epsilon^2-r^2}/\epsilon$, which is largest where $r$ is smallest:
\begin{equation}
|\langle\sigma_z\rangle|_{\max}=\frac{r_0^3}{\epsilon}=\frac{r_0^2}{\sqrt{1+r_0^4}} .
\label{eq:smax}
\end{equation}
At small energy $\langle\sigma_z\rangle\simeq\epsilon^2\cos3\theta$. The tilt is first order in $\lambda$, since $\epsilon^2=\lambda E^2/(\hbar v)^3$, while the ripple of the contour is second order. At $\epsilon_c$ the maximum is $6^{-1/2}/\sqrt{7/6}=1/\sqrt7$. A term $d_0$ does not change $\hat{\mathbf d}$ at given $\mathbf k$, but it moves the contour and so changes the values on it; $\alpha$ changes both.

The tilt leaves the Berry phase at $\pi$. Write the upper state as $|u\rangle=(\cos\tfrac\beta2,\ e^{i\phi}\sin\tfrac\beta2)$, with $\beta,\phi$ the polar angles of $\hat{\mathbf d}$. Then $i\langle u|du\rangle=-\sin^2\tfrac\beta2\,d\phi=-\tfrac12(1-\hat d_z)\,d\phi$. By (\ref{eq:spin}), $\phi=\theta+\pi/2$, so
\begin{equation}
\gamma_B=-\pi+\tfrac12\oint\hat d_z\,d\theta=-\pi .
\label{eq:berry}
\end{equation}
With higher-order terms, time reversal still gives $\hat d_z\to-\hat d_z$ and $\phi\to\phi+\pi$ at opposite points, so the two halves of $\oint\hat d_z\,d\phi$ cancel. The same relation makes the winding number of $\phi$ odd, so the phase stays $\pi$ modulo $2\pi$ on any such contour along which $d_\pm$ does not vanish. A term $m_z\sigma_z$ breaks time reversal, leaves $\phi$ alone and gives $\hat d_z$ a nonzero mean. For $m_z=0.3E^*$ on the massless contour at $\epsilon=1.2$, the phase of the product of overlaps between neighbouring eigenvectors at 360 equally spaced angles is $0.82\pi$ in magnitude.

Symmetry has fixed the form of the cubic warping term, and the two-parameter model has given the change of the contour from hexagon to star, the out-of-plane tilt of the pseudospin and a Berry phase that stays at $\pi$. What remains is the fifth-order term and its bearing on the meaning of $\lambda$, the relation of the pseudospin to the electron spin, and numbers for Bi$_2$Te$_3$.
